# Residual resistivity of a copper line from its resistance ratio: a program that tests the result

```python
"""Residual resistivity of a copper line from its resistance ratio.

Result under test: rho_0 = rho_ph / (RRR - 1), where
  RRR    = resistance at 293 K / resistance at 4.2 K (same line),
  rho_ph = phonon resistivity at 293 K, rho_0 = residual resistivity.
It assumes Matthiessen's rule and needs no dimensions of the line.
Resistivities are in microohm cm (1 microohm cm = 1e-8 ohm m).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import zeta

UNIT = 1e-8                      # ohm m in one microohm cm
T_WARM, T_COLD = 293.0, 4.2      # K
RHO_PH = 1.68                    # microohm cm at 293 K
R_WARM, R_COLD = 50.0, 20.0      # ohm
LENGTH_NM, WIDTH_NM = 1.0e4, 50.0
DEBYE = 320.0                    # K, rough value for copper
SHRINK = 0.0033                  # rough linear contraction, 293 K to 4 K
RHO_LINER, LINER_NM = 200.0, 3.0  # rough values for a thin barrier liner
R_LEAD = 0.5                     # ohm, constant lead resistance
LATTICE = 0.3615e-9              # m, fcc copper, rough

density = 4 / LATTICE**3         # one conduction electron per atom
k_fermi = (3 * np.pi**2 * density) ** (1 / 3)
# resistivity times mean free path, free electrons, microohm cm nm
rho_path = const.hbar * k_fermi / (density * const.e**2) / UNIT * 1e9


def residual(ratio, phonon=RHO_PH):
    return phonon / (ratio - 1)


def bloch(temp):
    """Bloch-Grueneisen temperature dependence, without prefactor."""
    value = quad(lambda x: x**5 / (4 * np.sinh(x / 2) ** 2),
                 0, DEBYE / temp, limit=200)[0]
    return (temp / DEBYE) ** 5 * value


def phonon_rho(temp):
    return RHO_PH * bloch(temp) / bloch(T_WARM)


# Low-temperature limit of the phonon law: 5! zeta(5) (T/Debye)^5
limit_law = 120 * zeta(5) * (T_COLD / DEBYE) ** 5
assert abs(bloch(T_COLD) / limit_law - 1) < 1e-6

# Hidden lines: random flights ended by whichever scattering comes first
rng = np.random.default_rng(7)
SAMPLES = 1_000_000


def simulated_rho(rho_defect, temp):
    drude = const.m_e / (density * const.e**2)
    tau_defect = drude / (rho_defect * UNIT)
    tau_phonon = drude / (phonon_rho(temp) * UNIT)
    flights = np.minimum(rng.exponential(tau_defect, SAMPLES),
                         rng.exponential(tau_phonon, SAMPLES))
    return drude / flights.mean() / UNIT


worst_rho = worst_geometry = 0.0
for hidden, length, width, height in [(0.4, 5e-6, 40e-9, 90e-9),
                                      (1.12, 2e-5, 70e-9, 60e-9),
                                      (3.0, 8e-6, 30e-9, 50e-9)]:
    # width grows by half from one end of the line to the other
    geometry = quad(lambda s: length / (height * width * (1 + s / 2)),
                    0, 1)[0]
    warm = simulated_rho(hidden, T_WARM) * UNIT * geometry
    cold = simulated_rho(hidden, T_COLD) * UNIT * geometry
    found_geometry = (warm - cold) / (RHO_PH * UNIT)
    worst_rho = max(worst_rho, abs(residual(warm / cold) / hidden - 1))
    worst_geometry = max(worst_geometry,
                         abs(found_geometry / geometry - 1))
# sampling noise is about 0.1 % per resistance, enlarged by subtraction
assert worst_rho < 0.02
assert worst_geometry < 0.02

# Worked example
rrr = R_WARM / R_COLD
rho_0 = residual(rrr)
rho_warm = rho_0 + RHO_PH
geometry_nm = (R_WARM - R_COLD) / (RHO_PH * UNIT) * 1e-9
area = LENGTH_NM / geometry_nm
height_nm = area / WIDTH_NM
solved = brentq(lambda r: (r + RHO_PH) / r - rrr, 0.01, 20)
assert abs(solved - rho_0) < 1e-9
assert abs(rho_0 - 1.12) < 1e-9

# Relative error of rho_0 per relative error of RRR
step = 1e-5
slope = (np.log(residual(rrr * (1 + step)))
         - np.log(residual(rrr * (1 - step)))) / (2 * step)
error_factor = -rrr / (rrr - 1)
assert abs(slope - error_factor) < 1e-6


# Film with diffuse surfaces (Fuchs-Sondheimer)
def film_rho(rho_bulk, thickness):
    k = thickness * rho_bulk / rho_path
    loss = quad(lambda u: (u - u**3) * (1 - np.exp(-k / u)), 0, 1)[0]
    return rho_bulk / (1 - 1.5 * loss / k)


def film_rho_direct(rho_bulk, thickness):
    """Average over depth z and direction cosine u of the electrons."""
    k = thickness * rho_bulk / rho_path
    share = dblquad(lambda z, u: 1.5 * (1 - u * u)
                    * (1 - np.exp(-k * z / u)), 0, 1, 0, 1)[0]
    return rho_bulk / share


for trial in (0.2, 0.7, 2.4):
    assert abs(film_rho(trial, WIDTH_NM)
               / film_rho_direct(trial, WIDTH_NM) - 1) < 1e-5

# Surface part of the resistivity against thickness / mean free path
path_ratios = np.geomspace(0.1, 10, 81)
inner_rhos = path_ratios * rho_path / WIDTH_NM
surface_part = np.array([film_rho(b, WIDTH_NM) - b for b in inner_rhos])
peak = int(np.argmax(surface_part))
assert surface_part[peak] > 1.05 * max(surface_part[0], surface_part[-1])


# Cold resistivity that gives the same readings with one effect included
def solve_cold(forward_ratio):
    return brentq(lambda r: forward_ratio(r) - rrr, 0.05, 10)


def solve_film(thickness):
    """Inner defect resistivity, cold total, and warm minus cold."""
    inner = brentq(lambda b: film_rho(b + RHO_PH, thickness)
                   / film_rho(b, thickness) - rrr, 0.05, 3)
    cold_total = film_rho(inner, thickness)
    return inner, cold_total, film_rho(inner + RHO_PH,
                                       thickness) - cold_total


rho_ph_cold = phonon_rho(T_COLD)
rho_ph_300 = phonon_rho(300.0)
liner_share = LINER_NM * (WIDTH_NM + 2 * height_nm) / area
shunt = liner_share / RHO_LINER
# film with the same surface per volume as the four-sided line
equal_nm = area / (WIDTH_NM + height_nm)
films = {d: solve_film(d) for d in (equal_nm, WIDTH_NM, 100.0)}

effects = {
    "contraction, free line": solve_cold(
        lambda r: (1 - SHRINK) * (r + RHO_PH) / r),
    "contraction, length held": solve_cold(
        lambda r: (1 - SHRINK) ** 3 * (r + RHO_PH) / r),
    "liner carries current": solve_cold(
        lambda r: (1 / r + shunt) / (1 / (r + RHO_PH) + shunt)),
    "lead resistance in both readings": residual(
        (R_WARM - R_LEAD) / (R_COLD - R_LEAD)),
    "warm reading at 300 K": solve_cold(lambda r: (r + rho_ph_300) / r),
}
for d, (_, cold_total, _) in films.items():
    effects[f"diffuse surfaces, {d:.0f} nm film"] = cold_total
changes = {name: 100 * (v / rho_0 - 1) for name, v in effects.items()}
assert rho_ph_cold / rho_0 < 1e-5
assert max(abs(c) for c in changes.values()) < 10
# the departure from Matthiessen's rule changes sign with thickness
assert films[equal_nm][2] > RHO_PH > films[100.0][2]

print(f"warm and cold temperature: {T_WARM:.0f} K, {T_COLD:.1f} K")
print(f"warm and cold resistance: {R_WARM:.1f} ohm, {R_COLD:.1f} ohm")
print(f"resistance ratio RRR: {rrr:.2f}")
print(f"phonon resistivity at 293 K: {RHO_PH:.2f} microohm cm")
print(f"residual resistivity: {rho_0:.3f} microohm cm")
print(f"residual resistivity, converted: {rho_0 * UNIT:.3e} ohm m")
print(f"total resistivity at 293 K: {rho_warm:.3f} microohm cm")
print(f"mistaken value rho_ph/RRR: {RHO_PH / rrr:.3f} microohm cm")
print(f"geometry factor L/A: {geometry_nm:.4f} per nm")
print(f"length: {LENGTH_NM:.0f} nm, area: {area:.0f} nm^2")
print(f"width: {WIDTH_NM:.0f} nm, height: {height_nm:.0f} nm")
print(f"error factor d ln rho_0 / d ln RRR: {error_factor:.3f}")
print(f"hidden lines, worst error of rho_0: {100 * worst_rho:.2f} %")
print(f"hidden lines, worst error of L/A: {100 * worst_geometry:.2f} %")
print(f"Debye temperature (rough): {DEBYE:.0f} K")
print(f"phonon resistivity at 4.2 K: {rho_ph_cold:.1e} microohm cm")
print(f"phonon resistivity at 300 K: {rho_ph_300:.3f} microohm cm")
print(f"linear contraction (rough): {100 * SHRINK:.2f} %")
print(f"liner (rough): {RHO_LINER:.0f} microohm cm, {LINER_NM:.0f} nm")
print(f"liner area / copper area: {liner_share:.3f}")
print(f"lead resistance: {R_LEAD:.1f} ohm")
print(f"resistivity x mean free path: {rho_path:.1f} microohm cm nm")
print("surface part peaks at thickness / mean free path: "
      f"{path_ratios[peak]:.1f}")
print(f"film with the line's surface per volume: {equal_nm:.1f} nm")
for d, (inner, _, difference) in films.items():
    print(f"  {d:.0f} nm film: defect part inside {inner:.3f}, "
          f"warm minus cold {difference:.3f} microohm cm")
print("cold resistivity with one neglected effect included:")
for name, value in effects.items():
    print(f"  {name}: {value:.3f} microohm cm ({changes[name]:+.2f} %)")
print("every check passed")
```

Printed output:

```
warm and cold temperature: 293 K, 4.2 K
warm and cold resistance: 50.0 ohm, 20.0 ohm
resistance ratio RRR: 2.50
phonon resistivity at 293 K: 1.68 microohm cm
residual resistivity: 1.120 microohm cm
residual resistivity, converted: 1.120e-08 ohm m
total resistivity at 293 K: 2.800 microohm cm
mistaken value rho_ph/RRR: 0.672 microohm cm
geometry factor L/A: 1.7857 per nm
length: 10000 nm, area: 5600 nm^2
width: 50 nm, height: 112 nm
error factor d ln rho_0 / d ln RRR: -1.667
hidden lines, worst error of rho_0: 0.78 %
hidden lines, worst error of L/A: 0.67 %
Debye temperature (rough): 320 K
phonon resistivity at 4.2 K: 3.8e-07 microohm cm
phonon resistivity at 300 K: 1.725 microohm cm
linear contraction (rough): 0.33 %
liner (rough): 200 microohm cm, 3 nm
liner area / copper area: 0.147
lead resistance: 0.5 ohm
resistivity x mean free path: 65.9 microohm cm nm
surface part peaks at thickness / mean free path: 0.8
film with the line's surface per volume: 34.6 nm
  35 nm film: defect part inside 0.376, warm minus cold 1.761 microohm cm
  50 nm film: defect part inside 0.523, warm minus cold 1.677 microohm cm
  100 nm film: defect part inside 0.798, warm minus cold 1.651 microohm cm
cold resistivity with one neglected effect included:
  contraction, free line: 1.114 microohm cm (-0.55 %)
  contraction, length held: 1.102 microohm cm (-1.63 %)
  liner carries current: 1.118 microohm cm (-0.20 %)
  lead resistance in both readings: 1.092 microohm cm (-2.50 %)
  warm reading at 300 K: 1.150 microohm cm (+2.70 %)
  diffuse surfaces, 35 nm film: 1.174 microohm cm (+4.84 %)
  diffuse surfaces, 50 nm film: 1.118 microohm cm (-0.18 %)
  diffuse surfaces, 100 nm film: 1.101 microohm cm (-1.71 %)
every check passed
```
